# Dipolar decay and line width of static spins on a plane, part 1

(Sections cited here and not found follow in the second part.)

## First half: from the dipolar coupling to the decay law

### The form of the answer

Consider spins scattered independently over a plane with mean areal density $\sigma$. Each is coupled to its neighbours by a precession frequency that falls as $D/r^3$. The constant $D$ has the dimension volume/time, since the radian is a pure number. If no other length or frequency enters, the mean transverse signal $F$ depends on $t$, $D$ and $\sigma$ alone, and the one dimensionless combination of these is $D\sigma^{3/2}t$.

Independence adds a second constraint. Divide the spins into two independent populations of densities $\sigma_1$ and $\sigma_2$. If the effects of different neighbours multiply, then

$$F(\sigma_1+\sigma_2)=F(\sigma_1)F(\sigma_2),$$

so $\ln F$ is proportional to density. Coupling and time enter as a phase, that is, as the product $Dt$. Hence $-\ln F=\sigma h(Dt)$, where $h$ must be an area built from the volume $Dt$:

$$-\ln F=C\,\sigma\,(Dt)^{2/3}.$$

This fixes both the time exponent $2/3$ and a rate proportional to $\sigma^{3/2}$. It remains to show that the effects do multiply, that $C$ is finite, and what its value is.

### Assumptions and theorem

The assumptions are these.

1. All spins are $1/2$ with the same isotropic $g$. A strong magnetic field points along $z$, at an angle $\Theta$ to the normal of the plane.
2. Positions are independent and uniform, with no smallest distance.
3. The partners are unpolarised: up and down are equally likely.
4. The partners are static. They do not relax, and they do not exchange spin with the observed spin or with each other.
5. The signal of each observed spin is taken in the frame of its own Larmor frequency, and is then averaged over spins.

**Theorem 1.** Let $\mu_B$ be the Bohr magneton, $\mu_0$ the magnetic constant and

$$D=\frac{\mu_0(g\mu_B)^2}{4\pi\hbar}.$$

Under assumptions 1 to 5,

$$F(t)=e^{-(\lambda t)^{2/3}},\qquad \lambda=\frac D2\left[\frac{\pi}{2}\,\Gamma\!\left(\tfrac13\right)G(\Theta)\,\sigma\right]^{3/2},$$

where $\Gamma$ is the gamma function and

$$G(\Theta)=\frac1{2\pi}\int_0^{2\pi}\left|1-3\sin^2\Theta\cos^2\varphi\right|^{2/3}d\varphi .$$

In the notation $F=\exp(-ct^{2/3})$ the constant is $c=\lambda^{2/3}$, which is linear in $\sigma$. The proof takes four lemmas.

### Lemma 1: the secular coupling

**Lemma 1.** In a strong field, two spins $\mathbf S$ and $\mathbf I$ at distance $r$ have the coupling, divided by $\hbar$,

$$A\left[S_zI_z-\tfrac14(S_+I_-+S_-I_+)\right],\qquad A=\frac{D(1-3\cos^2\theta)}{r^3},$$

where $\theta$ is the angle between the field and the line joining the spins. If their Larmor frequencies differ by $\Delta$ with $|\Delta|\gg|A|$, the second term may be dropped to leading order in $A/\Delta$.

*Proof.* Both magnetic moments are $-g\mu_B$ times the spin. The two minus signs cancel, and the classical dipole energy becomes

$$\frac{H_d}{\hbar}=\frac D{r^3}\left[\mathbf S\cdot\mathbf I-3(\mathbf S\cdot\mathbf n)(\mathbf I\cdot\mathbf n)\right],$$

where $\mathbf n$ is the unit vector along the joining line. With azimuth $\chi$ about the field,

$$\mathbf S\cdot\mathbf n=S_z\cos\theta+\tfrac12\sin\theta\,(S_+e^{-i\chi}+S_-e^{i\chi}),$$

and likewise for $\mathbf I$. In the frame rotating with the spins, a term that changes $S_z+I_z$ by one or two units oscillates at about one or two times the Larmor frequency. Its effect on the levels is of order $(D/r^3)^2$ divided by that frequency, and it is dropped. The product $(\mathbf S\cdot\mathbf n)(\mathbf I\cdot\mathbf n)$ then leaves

$$\cos^2\theta\,S_zI_z+\tfrac14\sin^2\theta\,(S_+I_-+S_-I_+).$$

Since $\mathbf S\cdot\mathbf I=S_zI_z+\frac12(S_+I_-+S_-I_+)$, the coefficient of $S_zI_z$ is $1-3\cos^2\theta$. The coefficient of the other bracket is

$$\tfrac12-\tfrac34\sin^2\theta=-\tfrac14+\tfrac34\cos^2\theta=-\tfrac14(1-3\cos^2\theta).$$

This is the stated coupling. The flip-flop term connects $|\uparrow\downarrow\rangle$ with $|\downarrow\uparrow\rangle$ by the matrix element $-A/4$. These states differ in energy by $\Delta$, so their mixing amplitude is of order $A/(4\Delta)$ and vanishes for large detuning. $\square$

The secular form was tested on a pair with the full dipole tensor, $\theta=0.5$ rad and Larmor frequencies 3000 and 2000 in units of $D/r^3$. The combination $E_{\uparrow\uparrow}+E_{\downarrow\downarrow}-E_{\uparrow\downarrow}-E_{\downarrow\uparrow}$ removes the Zeeman energies and equals $A$ for the secular coupling. Diagonalisation gives $-1.3105$, and the formula gives $-1.3105$.

For spins of the same kind, assumption 4 therefore goes beyond the secular approximation: it needs a spread of Larmor frequencies larger than the couplings that matter.

### Lemma 2: frozen partners multiply

**Lemma 2.** For given partner positions the normalised signal is

$$f(t)=\prod_j\cos\frac{A_jt}{2}.$$

*Proof.* In the frame of the observed spin the Hamiltonian that acts on it is $\hbar S_zB$, with $B=\sum_jA_jI_{jz}$. Couplings of the form $I_{jz}I_{kz}$ between partners commute with $S_zB$ and with $S_x$, so they have no effect. From $[S_z,S_+]=S_+$ it follows that

$$S_x(t)=\tfrac12\left(S_+e^{iBt}+S_-e^{-iBt}\right).$$

At high temperature the signal is $f(t)=\mathrm{Tr}[S_xS_x(t)]/\mathrm{Tr}[S_x^2]$. Insert $S_x=\frac12(S_++S_-)$. The traces of $S_+S_+$ and $S_-S_-$ vanish, and those of $S_-S_+$ and $S_+S_-$ over the observed spin are 1. With $n$ partners,

$$\mathrm{Tr}[S_xS_x(t)]=\tfrac14\,\mathrm{Tr}_I\!\left(e^{iBt}+e^{-iBt}\right),\qquad \mathrm{Tr}[S_x^2]=\tfrac12\,2^n .$$

Hence $f(t)=2^{-n}\,\mathrm{Tr}_I\cos Bt$. The trace of $e^{iBt}$ factorises over partners, and each factor is

$$\tfrac12\left(e^{iA_jt/2}+e^{-iA_jt/2}\right)=\cos\frac{A_jt}2.$$

The product is real, so $e^{-iBt}$ gives the same value. $\square$

The role of detuning was tested with four spins. The observed spin had couplings $1.0$, $-0.7$ and $0.4$ to its partners. The partners had couplings of $0.8$, $-0.5$ and $0.9$ to each other, and all flip-flop terms were kept. At $t=1$, in the inverse unit of the couplings, the product of cosines is 0.8079. With partner detunings of 400, $-700$ and 1100 the full calculation gives 0.8079. With all detunings zero it gives 0.7679. The product law thus belongs to detuned spins.

### Lemma 3: the average over positions

**Lemma 3.** For independent uniform positions of density $\sigma$,

$$F(t)=\exp\left[-\sigma\int\left(1-\cos\frac{A(\mathbf r)t}{2}\right)d^2r\right],$$

and the integral is finite.

*Proof.* Put $N$ partners in a region of area $a_N=N/\sigma$ around the observed spin. Because positions are independent, the presence of the observed spin does not alter the distribution of the others. The mean of the product is the product of equal means:

$$F_N=\left[\frac1{a_N}\int_{a_N}\cos\frac{At}{2}\,d^2r\right]^N=\left[1-\frac{\sigma q_N}{N}\right]^N,$$

$$q_N=\int_{a_N}\left(1-\cos\frac{At}{2}\right)d^2r .$$

The integrand is at most 2, so the neighbourhood of $r=0$ gives a finite area. Since $1-\cos x\le x^2/2$, the integrand falls at least as fast as $r^{-6}$ at large distance, where the area element is $r\,dr\,d\varphi$. So $q_N$ tends to a finite limit $q$, and $(1-\sigma q_N/N)^N\to e^{-\sigma q}$. $\square$

No cut-off is needed at either end. A very close partner has a huge coupling, but its factor $\cos(At/2)$ stays between $-1$ and $1$, so a small area around the spin contributes little to the integral.

### Lemma 4: the integral

**Lemma 4.**

$$J=\int_0^\infty(1-\cos u)\,u^{-5/3}\,du=\tfrac34\,\Gamma\!\left(\tfrac13\right).$$

*Proof.* Integrate by parts, with $u^{-5/3}$ the derivative of $-\frac32u^{-2/3}$. The boundary term $-\frac32u^{-2/3}(1-\cos u)$ vanishes at zero, where it behaves as $u^{4/3}$, and at infinity. There remains

$$J=\tfrac32\int_0^\infty u^{-2/3}\sin u\,du .$$

For $0<s<1$, turning the path of integration to $u=iv$ gives

$$\int_0^\infty u^{s-1}e^{iu}du=i^s\int_0^\infty v^{s-1}e^{-v}dv=\Gamma(s)\,e^{i\pi s/2}.$$

The imaginary part at $s=1/3$ is $\Gamma(1/3)\sin(\pi/6)=\frac12\Gamma(1/3)$, and $J$ follows. $\square$

Direct quadrature gives $J=2.00920$, in agreement with the formula.

### Proof of Theorem 1

Let $\varphi$ be the azimuth in the plane, measured from the projection of the field. The component of the field direction along $\mathbf r/r$ is $\sin\Theta\cos\varphi$, so

$$A=\frac{a(\varphi)}{r^3},\qquad a(\varphi)=D\left(1-3\sin^2\Theta\cos^2\varphi\right).$$

At fixed $\varphi$ put $u=|a|t/(2r^3)$. Then $r^2=(|a|t/2)^{2/3}u^{-2/3}$, and

$$r\,dr=\tfrac12\,d(r^2)=-\tfrac13\left(\frac{|a|t}{2}\right)^{2/3}u^{-5/3}du .$$

The minus sign is absorbed by reversing the limits, because $u$ falls from infinity to zero as $r$ grows. The radial integral is therefore $\frac13(|a|t/2)^{2/3}J$. Integration over $\varphi$ replaces $|a|^{2/3}$ by $2\pi D^{2/3}G$:

$$-\ln F=\sigma\cdot2\pi G\cdot\frac13\left(\frac{Dt}2\right)^{2/3}\cdot\frac34\,\Gamma\!\left(\tfrac13\right)=\frac\pi2\,\Gamma\!\left(\tfrac13\right)G\,\sigma\left(\frac{Dt}{2}\right)^{2/3}.$$

Setting this equal to $(\lambda t)^{2/3}$ gives the stated $\lambda$. $\square$

**Remark on the meaning.** For a field along the normal, $G=1$ and the result can be written

$$F=e^{-\pi\sigma\rho^2},\qquad \rho^2=\tfrac12\,\Gamma\!\left(\tfrac13\right)\left(\frac{Dt}{2}\right)^{2/3}.$$

This is the probability that a disc of radius $\rho(t)$ around the observed spin is empty. A partner well inside the disc has had time to dephase the spin, and one well outside has not. The area of the disc grows as $t^{2/3}$.

**Remark on direction.** With the field in the plane, $G(90^\circ)=0.9580$, and at equal density and $g$ the rate is $0.9580^{3/2}=0.938$ of its value for the normal field. The coupling changes sign along some in-plane directions, but only its magnitude enters.

**Test by random placement.** Signals were averaged over 20,000 sets of 200 random partners, at five times with $D\sigma^{3/2}t$ between 0.03 and 0.9. The largest difference from Theorem 1, over both field directions, was 0.0078 of the initial signal. The fitted time exponents were 0.664 for the normal field and 0.665 for the in-plane field, against $2/3$.

## Second half: line width, limits of the model and a silicon interface

### Symbols and results carried over

Spins $1/2$ of density $\sigma$ lie at random on a plane, and the field makes an angle $\Theta$ with its normal. The coupling to a partner at distance $r$ is $A=D(1-3\cos^2\theta)/r^3$. For static, unpolarised partners each contributes a factor $\cos(At/2)$, and the mean signal is

$$F(t)=\exp\left[-\sigma\int\left(1-\cos\frac{At}2\right)d^2r\right]=e^{-(\lambda t)^{2/3}}.$$

At $\Theta=0$, $\lambda=\frac D2[\frac\pi2\Gamma(\frac13)\sigma]^{3/2}$. The substitution $u=|A|t/2$ turns the area element into a constant times $u^{-5/3}du$. Like spins also have the flip-flop coupling $-\frac A4(S_+I_-+S_-I_+)$, which large detuning suppresses.

### The line and its width

**Theorem 2.** The spectrum belonging to $F$ has a full width at half maximum $\kappa\lambda$, where $\kappa$ is a pure number. At fixed $D$ and $\Theta$ the width is thus proportional to $\sigma^{3/2}$. The second moment of the line is infinite.

*Proof.* $F$ is even in time, so the normalised spectrum is

$$L(\omega)=\frac1\pi\int_0^\infty F(t)\cos\omega t\,dt=\frac1\lambda\,\ell\!\left(\frac\omega\lambda\right),\qquad \ell(x)=\frac1\pi\int_0^\infty e^{-s^{2/3}}\cos xs\,ds .$$

The function $\ell$ contains no parameter. It falls steadily away from $x=0$ for the following reason. The derivative of $z^{1/3}$ is completely monotone, so $e^{-z^{1/3}}$ is completely monotone too. By Bernstein's theorem it is then a positive mixture of exponentials $e^{-qz}$. With $z=s^2$, $F$ is a mixture of Gaussians, and so is its transform. Half height is therefore reached at one positive $x$, and every frequency scales with $\lambda$.

For $x>0$, turn the path to $s=iy$. On the arc between the two paths the real part of $s^{2/3}$ is at least $\frac12|s|^{2/3}$, so the arc contributes nothing in the limit. With $i^{2/3}=e^{i\pi/3}=\frac12+\frac{\sqrt3}2i$,

$$\ell(x)=\frac1\pi\int_0^\infty e^{-xy-y^{2/3}/2}\sin\left(\tfrac{\sqrt3}2y^{2/3}\right)dy .$$

At large $x$ small $y$ dominates, and the sine may be replaced by its argument:

$$\ell(x)\simeq\frac{\sqrt3}{2\pi}\,\Gamma\!\left(\tfrac53\right)x^{-5/3}=0.2489\,x^{-5/3}.$$

The integral of $x^2\ell(x)$ diverges. $\square$

At the centre, $s=v^{3/2}$ gives $\ell(0)=\Gamma(5/2)/\pi=0.4231$. Solving for half of this height gives $\kappa=1.0121$.

For static, unpolarised partners at random positions, the signal decays as $e^{-(\lambda t)^{2/3}}$, and its line has a full width $1.0121\lambda$, proportional to $\sigma^{3/2}$, but an infinite second moment. It remains to explain the wings, to examine a smallest distance, echoes, flip-flops, polarisation and relaxation, and to apply the result to dangling bonds at a Si(111)/SiO$_2$ interface.
